# Bloch states at k+G and closing a plane-wave k loop, part 2

An electron moves in a fixed potential with $V(\mathbf r+\mathbf R)=V(\mathbf r)$ for every lattice vector $\mathbf R$. Its Bloch states are $\psi_{\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}$, with the band index dropped. In atomic units, with $\mathbf p=-i\nabla$, the cell-periodic $u_{\mathbf k}$ is an eigenfunction of $H_{\mathbf k}=\tfrac12(\mathbf p+\mathbf k)^2+V(\mathbf r)$. Inner products $\langle f|h\rangle$ are integrals of $f^*h$ over one cell, of volume $\Omega$, and $\langle u_{\mathbf k}|u_{\mathbf k}\rangle=1$. The plane-wave expansion is

$$u_{\mathbf k}(\mathbf r)=\frac1{\sqrt\Omega}\sum_{\mathbf G'}c_{\mathbf G'}(\mathbf k)\,e^{i\mathbf G'\cdot\mathbf r}.$$

In the periodic gauge $\psi_{\mathbf k+\mathbf G}=\psi_{\mathbf k}$ for every reciprocal lattice vector $\mathbf G$, and then

$$u_{\mathbf k+\mathbf G}=e^{-i\mathbf G\cdot\mathbf r}u_{\mathbf k},\qquad c_{\mathbf G'}(\mathbf k+\mathbf G)=c_{\mathbf G'+\mathbf G}(\mathbf k). \tag{8}$$

**Lemma 2.** If the basis at each $\mathbf k$ consists of all $\mathbf G'$ with $\tfrac12|\mathbf k+\mathbf G'|^2\le E_{\rm cut}$, then (7) can be satisfied exactly in the truncated problem.

Here (7) is the second relation in (8). A fixed list of $\mathbf G'$, the same at every $\mathbf k$, lacks this property.

A path from $\mathbf k_0$ to $\mathbf k_0+\mathbf G$ has the points $\mathbf k_j=\mathbf k_0+\frac jN\mathbf G$, $j=0,\dots,N$. The band is nondegenerate everywhere on it. With $u_j=u_{\mathbf k_j}$, the links, their product and the discrete Berry phase (modulo $2\pi$, for $W\ne0$) are

$$S_j=\langle u_j|u_{j+1}\rangle,\qquad W=\prod_{j=0}^{N-1}S_j,\qquad \varphi=-\arg W .$$

States are stored only for $j=0,\dots,N-1$. The problem is to obtain the last link, which needs $u_N$.

The one-dimensional example has $a=4.0$ Å, $g=2\pi/a=1.5708$ Å$^{-1}$, $V(x)=[-6.0\cos(gx)+3.0\sin(2gx)]$ eV and $\hbar^2/2m_e=3.810$ eV Å$^2$. The reciprocal vectors are $mg$ with integer $m$, and $c_m$ are the coefficients. The lowest band is computed with a 600 eV cutoff and the phase rule $\psi_k(0)>0$.

The final table also reports a test of (8) on an oblique two-dimensional lattice with lattice vectors $(4.0,0)$ and $(1.0,3.5)$ Å and primitive reciprocal vectors $\mathbf b_1,\mathbf b_2$, at $\mathbf k=(0.13,0.29)$ Å$^{-1}$. The nonzero Fourier coefficients of $V$ are $\tilde V_{\mathbf b_1}=-2+0.5i$, $\tilde V_{\mathbf b_2}=-1.5$ and $\tilde V_{\mathbf b_1+\mathbf b_2}=0.8i$ eV, with complex conjugates at the opposite vectors. "Wrong sign" there means $e^{+i\mathbf G\cdot\mathbf r}u_{\mathbf k}$.

### Theorem 3: the closing link

**Theorem 3.** Let $u_N$ be obtained from the stored $u_0$ by (8). Then

$$\boxed{S_{N-1}=\sum_{\mathbf G'}c^*_{\mathbf G'}(\mathbf k_{N-1})\,c_{\mathbf G'+\mathbf G}(\mathbf k_0)} \tag{9}$$

and $W$ does not depend on the phases of the stored states.

**Proof.** Orthogonality of the plane waves over the cell gives, for any two points,

$$\langle u_i|u_j\rangle=\sum_{\mathbf G'}c^*_{\mathbf G'}(\mathbf k_i)\,c_{\mathbf G'}(\mathbf k_j).$$

With $i=N-1$, $j=N$ and $c_{\mathbf G'}(\mathbf k_N)=c_{\mathbf G'+\mathbf G}(\mathbf k_0)$ this is (9).

Now replace each stored $u_j$ by $e^{i\theta_j}u_j$. For $j<N-1$ the link $S_j$ acquires $e^{i(\theta_{j+1}-\theta_j)}$. The end state is made from $u_0$ and carries the phase $\theta_0$, so $S_{N-1}$ acquires $e^{i(\theta_0-\theta_{N-1})}$. The exponents add up to

$$\sum_{j=0}^{N-2}(\theta_{j+1}-\theta_j)+\theta_0-\theta_{N-1}=(\theta_{N-1}-\theta_0)+(\theta_0-\theta_{N-1})=0 .\qquad\square$$

The stored states may thus come from the diagonalization with whatever phases it returns. The periodic gauge is needed at one place, between the first and the last point. If $u_N$ were taken from a separate diagonalization, it could differ from the state given by (8) by a phase $e^{i\chi}$. Then $W$ would be multiplied by $e^{i\chi}$, and $\varphi$ would depend on the phases that the routine happens to return.

**Indices at the edge of the list.** If $\mathbf G'+\mathbf G$ lies outside the list stored at $\mathbf k_0$, its coefficient is zero in the truncated expansion, and the term is omitted. A cyclic shift of the array would instead bring in a coefficient from the opposite edge, which belongs to a different plane wave. Equation (9) uses the plain overlap of the Hamiltonian considered here. With ultrasoft pseudopotentials or projector augmented waves, every link needs augmentation terms in addition.

### Theorem 4: the phase as a position

The rest of the analysis is one-dimensional, with $G=g$ and $\delta=g/N$. Define

$$A(k)=i\langle u_k|\partial_ku_k\rangle .$$

It is real, because differentiating $\langle u_k|u_k\rangle=1$ shows that $\langle u_k|\partial_ku_k\rangle$ is purely imaginary.

**Existence of a smooth periodic gauge.** For an isolated band a smooth choice $\tilde u_k$ exists along the $k$ line. Under $u\to e^{i\beta(k)}u$ the definition gives $A\to A-\beta'$. Choosing $\beta'=\tilde A$ produces a smooth family $u^{\rm p}_k$ with $A=0$. The function $e^{igx}u^{\rm p}_{k+g}$ is an eigenfunction at $k$ and also has $A=0$, so it equals $e^{i\chi}u^{\rm p}_k$ with $\chi$ independent of $k$. The family

$$u_k=e^{-i\chi(k-k_0)/g}\,u^{\rm p}_k$$

then satisfies $e^{igx}u_{k+g}=e^{-i\chi(k-k_0)/g}e^{-i\chi}e^{i\chi}u^{\rm p}_k=u_k$. It is smooth and periodic.

**Theorem 4.** In a smooth periodic gauge let

$$w(x)=\frac a{2\pi}\int_{k_0}^{k_0+g}\psi_k(x)\,dk$$

be the Wannier function. Its centre is

$$\bar x=\int x|w|^2dx=\frac a{2\pi}\int_{k_0}^{k_0+g}A(k)\,dk . \tag{10}$$

**Proof.** For cell-periodic $f$ and $h$, splitting the integral over the crystal into cells gives

$$\int e^{-ik'x}f^*\,e^{ikx}h\,dx=\sum_Re^{i(k-k')R}\int_{\rm cell}e^{i(k-k')x}f^*h\,dx=\frac{2\pi}a\,\delta(k-k')\,\langle f|h\rangle \tag{11}$$

for $k,k'$ within one period. With $f=u_{k'}$ and $h=u_k$ this yields $\int|w|^2dx=(a/2\pi)^2(2\pi/a)\,g=1$.

The product rule applied to $\psi_k=e^{ikx}u_k$ gives $\partial_k\psi_k=ix\,\psi_k+e^{ikx}\partial_ku_k$. Solved for the term with $x$, this is

$$x\,\psi_k=-i\,\partial_k\psi_k+e^{ikx}\,i\,\partial_ku_k .$$

Integrated over $k$, the first term contributes $-i(\psi_{k_0+g}-\psi_{k_0})$, which vanishes in the periodic gauge. Therefore

$$x\,w(x)=\frac a{2\pi}\int_{k_0}^{k_0+g}e^{ikx}\,i\,\partial_ku_k\,dk .$$

Multiplying by $w^*$, integrating over $x$ and using (11) gives

$$\bar x=\Big(\frac a{2\pi}\Big)^2\frac{2\pi}a\int_{k_0}^{k_0+g}\langle u_k|i\,\partial_ku_k\rangle\,dk,$$

which is (10). $\square$

A different smooth periodic gauge has $\beta(k_0+g)-\beta(k_0)=2\pi\ell$ with integer $\ell$. This changes the integral of $A$ by $-2\pi\ell$ and $\bar x$ by $-\ell a$. The centre is thus defined modulo a lattice constant, as it must be in a crystal where every cell has its own Wannier function.

### Lemma 3: the error of a finite loop

**Lemma 3.** Modulo $2\pi$, $\varphi=\int A\,dk+O(N^{-2})$.

**Proof.** Consider $F(k,\delta)=\ln\langle u_{k-\delta/2}|u_{k+\delta/2}\rangle$ in a smooth periodic gauge. Reversing $\delta$ exchanges bra and ket, so $F(k,-\delta)=F^*(k,\delta)$, and the imaginary part of $F$ is odd in $\delta$. Its linear coefficient follows from

$$\partial_\delta F\big|_{\delta=0}=\tfrac12\left(-\langle\partial_ku|u\rangle+\langle u|\partial_ku\rangle\right)=\langle u|\partial_ku\rangle=-iA .$$

Hence ${\rm Im}\,F=-A\delta+B\delta^3+O(\delta^5)$ with some smooth function $B(k)$. By (8), the factors $e^{\mp igx}$ cancel in the overlap when $k$ is increased by $g$, so $F$, $A$ and $B$ are periodic in $k$. Summing over the midpoints $\kappa_j$ of the $N$ steps gives

$$\varphi=\delta\sum_jA(\kappa_j)-\delta^3\sum_jB(\kappa_j)+O(\delta^4).$$

For a smooth periodic function an equally spaced sum removes every Fourier harmonic except those whose order is a multiple of $N$, and these decrease faster than any power of $1/N$. The first sum is therefore $\int A\,dk$ to that accuracy. The second is $-\delta^2\int B\,dk$ to leading order, and $\delta=g/N$. $\square$

Together with (10), the loop gives the position $a\varphi/2\pi$, which tends to $\bar x$ modulo $a$. The proof needs $u_k$ to be smooth in $k$. In the cutoff basis of Lemma 2, $u_k$ jumps where a plane wave enters or leaves the basis, and with a small cutoff the convergence can slow to first order in $1/N$. The order $N^{-2}$ is seen when the coefficients at the cutoff are negligible, as at 600 eV in the example.

### Lemma 4: the same number from a ring of cells

**Lemma 4.** Let $N$ cells form a ring of length $Na$, with $k_0=0$, and let $P$ project onto the $N$ Bloch states of the band. The nonzero eigenvalues $\lambda$ of $P\,e^{i\delta x}P$ satisfy $\lambda^N=W^*$.

**Proof.** Multiplication by $e^{i\delta x}$ raises the crystal momentum by $\delta$. Within the band, $\psi_j$ is therefore connected to $\psi_{j+1}$ alone, with matrix element $\langle u_{j+1}|u_j\rangle=S_j^*$ for states normalized on the ring. From $j=N-1$ the operator leads to momentum $g$. On the ring this is the state $\psi_0$, whose cell-periodic part, referred to momentum $g$, is $e^{-igx}u_0$. The matrix element is the conjugate of (9). After $N$ applications each state returns to itself multiplied by $\prod_jS_j^*=W^*$. $\square$

Writing $\lambda=|\lambda|e^{i\delta x_\lambda}$ gives $N\delta x_\lambda=gx_\lambda=\varphi$ modulo $2\pi$, so $x_\lambda=a\varphi/2\pi$ modulo $a$. The ring contains no chosen end point, yet it produces the shifted link.

### Lemma 5: displacing the crystal

**Lemma 5.** If the crystal is moved rigidly by $d$, the shifted closure moves the position $a\varphi/2\pi$ by $d$ modulo $a$. A closure without the shift leaves it unchanged.

**Proof.** The displaced state is $\psi_k(x-d)$, with coefficients $e^{-i(k+mg)d}c_m$. The factor $e^{-ikd}$ is common to all $m$ and drops out of $W$, leaving $c_m\to e^{-imgd}c_m$. In every link without an index shift the factors $e^{imgd}$ and $e^{-imgd}$ cancel. In the shifted link

$$\sum_mc_m^*(k_{N-1})\,e^{imgd}\,e^{-i(m+1)gd}\,c_{m+1}(k_0)=e^{-igd}S_{N-1}.$$

Thus $W\to e^{-igd}W$, $\varphi\to\varphi+gd$, and $a\varphi/2\pi$ increases by $agd/2\pi=d$. If the last link is also unshifted, no factor remains. $\square$

A number that does not move with the crystal cannot be the position of its charge.

### An eight-point loop

Take $k_0=0$ and $N=8$. The gap above the lowest band is 5.91 eV, so the band is isolated. The last stored point is $k_7=7g/8$, and $c_m(g)=c_{m+1}(0)$ supplies the end state. The terms of (9) are as follows.

| $m$ | $c_m(k_7)$ | $c_{m+1}(0)$ | $c_m^*(k_7)\,c_{m+1}(0)$ |
|---:|:---|:---|:---|
| $-3$ | $0.0138-0.0346i$ | $0.0198-0.0391i$ | $0.0016+0.0001i$ |
| $-2$ | $0.2103-0.0464i$ | $0.2598-0.0453i$ | $0.0567+0.0025i$ |
| $-1$ | $0.9168-0.0127i$ | $0.9257$ | $0.8487+0.0118i$ |
| $0$ | $0.3265+0.0458i$ | $0.2598+0.0453i$ | $0.0869+0.0029i$ |
| $1$ | $0.0287+0.0442i$ | $0.0198+0.0391i$ | $0.0023+0.0002i$ |

The products add up to $0.9962+0.0175i$, with modulus 0.9964 and phase 0.0176 rad. The full sum has modulus 0.9965 and phase 0.0176 rad; rounding and the omitted rows account for the difference. Without the shift the modulus of this link is 0.566, and with a shift in the wrong direction it is 0.167.

The phases of links 0 to 3 are 0.01761, 0.01914, 0.02194 and 0.02456 rad, and links 4 to 7 repeat them in reverse order. This follows from the reality of $V$. Since $H_k^*=H_{-k}$, the rule $\psi_k(0)>0$ gives $u_{-k}=u_k^*$, and (8) gives $u_{g-k}=e^{-igx}u_k^*$. Therefore

$$\langle u_{g-k-\delta}|u_{g-k}\rangle=\int_{\rm cell}u_{k+\delta}\,u_k^*\,dx=\langle u_k|u_{k+\delta}\rangle .$$

The Berry phase and the position are

$$\varphi=-2(0.01761+0.01914+0.02194+0.02456)=-0.1665\ \text{rad},$$

$$\frac{a\varphi}{2\pi}=\frac{4.0\times(-0.1665)}{6.2832}=-0.1060\ \text{Å}.$$

The ring of eight cells, diagonalized on a real-space grid, gives the same $-0.1060$ Å. Random phases on the stored states leave the result unchanged. Direct integration of $x|w|^2$ gives $\bar x=-0.105645$ Å, or $-0.1996$ bohr, and a loop of 512 points agrees with it. The loop errors relative to the direct integral are $-3.58\times10^{-4}$, $-8.94\times10^{-5}$ and $-2.23\times10^{-5}$ Å for $N=8$, 16 and 32. Each doubling of $N$ reduces the error by a factor of 4.0, as Lemma 3 predicts.

Refinement does not in general repair a missing shift. For large $N$ the state $u_{N-1}$ approaches $e^{-igx}u_0$, so the unshifted last link tends to

$$\langle e^{-igx}u_0|u_0\rangle=\int_{\rm cell}|u_0|^2e^{igx}\,dx=\sum_mc^*_{m+1}(0)\,c_m(0),$$

while the correct link tends to one. The phase is unharmed only if this integral happens to be real and positive, as for the lowest band of $V=-6.0\cos(gx)$ eV, so a symmetric test case can hide the fault. The coefficients at $k=0$ give $0.495-0.103i$ for this sum, with phase $-0.204$ rad. The spurious position is then $-0.106-(4.0/6.2832)(-0.204)=0.024$ Å. The unshifted 512-point loop indeed gives 0.024 Å, with the wrong sign. When the crystal is displaced by 0.50 Å, the eight-point result moves by 0.50 Å with the shift and by zero without it, in agreement with Lemma 5. The numerical output lists these values.

### Where the result needs care

**Inversion symmetry.** If $V(-x)=V(x)$, then $w(-x)$ is also a Wannier function of the band, so $\bar x=-\bar x$ modulo $a$. The centre can be only $0$ or $a/2$. The sine term in the example removes this restriction.

**Vanishing gap.** For $V=0$ the lowest band is the plane wave $m=0$ for $k<g/2$ and $m=-1$ for $k>g/2$, with a degeneracy at $g/2$. If no mesh point falls on $g/2$, the link across it is the overlap of two orthogonal plane waves. Then $W=0$, and its phase has no meaning. If a mesh point does fall on $g/2$, as for $k_0=0$ and even $N$, the state there is an arbitrary mixture $\alpha e^{0}+\beta e^{-igx}$ of the two waves, up to normalization. The two adjoining links then contribute $\alpha\beta^*$ to $W$, whose phase is arbitrary. The index relation still holds away from the degeneracy, but the single-band loop fails.

**Several bands.** For a group of $M$ bands separated from all others, the links become matrices $(S_j)_{pq}=\langle u_{pj}|u_{q,j+1}\rangle$. Unitary mixing $U_j$ within the group changes $S_j$ to $U_j^\dagger S_jU_{j+1}$. If the end states are made from the first ones by (8), then $U_N=U_0$, and $\prod_j\det S_j$ is unchanged. The same index shift closes the loop for every band of the group.

**More than one dimension.** A smooth periodic gauge along each line does not imply one over a whole two-dimensional zone. If it existed there, the vector $\mathbf A=i\langle u|\nabla_{\mathbf k}u\rangle$ would be equal on opposite edges of the zone. Its line integral around the boundary would vanish, and by Stokes' theorem so would the integral of its curl. That curl is unaffected by $\mathbf A\to\mathbf A-\nabla_{\mathbf k}\beta$. A band for which its integral is nonzero therefore admits no such gauge. This does not occur for an isolated band of the Hamiltonian used here, with real $V$ and no magnetic field: $H_{-\mathbf k}=H_{\mathbf k}^*$ makes the curl odd in $\mathbf k$, so its integral over the zone vanishes. A nonzero integral requires broken time-reversal symmetry. Equation (9) remains valid on each closed line, since it uses the periodic gauge only to connect the two ends.

## Table of computed values

```
hbar^2/2m = 3.80998 eV angstrom^2
a = 4.0 angstrom, g = 1.57080 1/angstrom
V: cos(gx) -6.0 eV, sin(2gx) 3.0 eV
cutoff = 600 eV
gap above lowest band = 5.9140 eV
coefficients c_m (dimensionless); k7 = 7g/8
  m      c_m(k7)            c_m(0)             c_m(g)
 -3  +0.0138-0.0346i  -0.0001-0.0059i  +0.0198-0.0391i
 -2  +0.2103-0.0464i  +0.0198-0.0391i  +0.2598-0.0453i
 -1  +0.9168-0.0127i  +0.2598-0.0453i  +0.9257+0.0000i
  0  +0.3265+0.0458i  +0.9257+0.0000i  +0.2598+0.0453i
  1  +0.0287+0.0442i  +0.2598+0.0453i  +0.0198+0.0391i
  2  +0.0002+0.0079i  +0.0198+0.0391i  -0.0001+0.0059i
E(k+g)-E(k) at k = g/4:
  40 eV cutoff: 0.0e+00 eV (absolute)
  fixed list |m|<=2: 1.2e-01 eV (absolute)
  fixed list |m|<=4: 1.1e-04 eV (absolute)
  fixed list |m|<=8: 1.4e-13 eV (absolute)
links of the 8-point loop: j, modulus, phase (rad)
  0  0.99650  +0.01761
  1  0.99424  +0.01914
  2  0.98855  +0.02194
  3  0.98102  +0.02456
  4  0.98102  +0.02456
  5  0.98855  +0.02194
  6  0.99424  +0.01914
  7  0.99650  +0.01761
Berry phase, N=8 = -0.16651 rad
centre, N=8 = -0.10600 angstrom = -0.20032 bohr
last link modulus, correct shift = 0.99650
last link modulus, no shift = 0.56564
last link modulus, wrong sign = 0.16706
centre change, random phases = 0.0e+00 angstrom
centre from 8-cell ring = -0.10600 angstrom
centre from Wannier integral = -0.105645 angstrom
centre, N=512 = -0.105645 angstrom = -0.199639 bohr
  loop error, N=8: -3.58e-04 angstrom
  loop error, N=16: -8.94e-05 angstrom
  loop error, N=32: -2.23e-05 angstrom
'centre' without shift, N=512 = 0.02421 angstrom
crystal displaced by 0.50 angstrom
  centre moves, with shift: 0.50000 angstrom
  centre moves, no shift: 0.00000 angstrom
2D oblique lattice, G = b1 - 2 b2, two lowest bands:
  largest pointwise mismatch of u = 2.6e-13 (mean |u|^2 = 1)
  overlap with wrong sign, band 1 = 8.3e-07
```
